# Why fast gate switching can suppress charge capture through a metastable state: a program that tests the result

```python
# RESULT UNDER TEST
# A trap goes 1 <-> M -> 2 with rates a (1 to M), b (M to 1), r (M to 2).
# The gate is high (H) for a fraction D of the period T and low (L) otherwise.
# With s = b + r, q = r/s, x = s * (phase duration), and a << s, the rate of
# first arrival in state 2 is
#   k = D aH qH + (1-D) aL qL - (qH-qL) (aH/sH - aL/sL) G/T,
#   G = 2 / (coth(xH/2) + coth(xL/2)).
# It goes from <a r/s> (slow switching) to <a> r/<s> (fast switching). This is a
# fall if (qH-qL) (aH/sH - aL/sL) > 0, as in the example below, and a rise if the
# product is negative. By contrast,
# direct capture with rate c(t) has survival exp(-<c> t) at whole cycles.
# Exact rates come from the largest eigenvalue of the one-cycle matrix.
# Rates are in 1/s, energies in eV, lengths in nm, fields in MV/cm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0, ive

KB = const.k / const.e
EV_PER_MVCM_NM = 1e8 * 1e-9     # energy of one charge over 1 nm at 1 MV/cm


def generator(a, b, r):
    """Evolution of the uncaptured populations (state 1, state M)."""
    return np.array([[-a, b], [a, -(b + r)]])


def cycle_matrix(segments, r):
    """segments: list of (a, b, duration) in time order."""
    total = np.eye(2)
    for a, b, duration in segments:
        total = expm(generator(a, b, r) * duration) @ total
    return total


def exact_rate(segments, r):
    period = sum(seg[2] for seg in segments)
    largest = np.max(np.linalg.eigvals(cycle_matrix(segments, r)).real)
    return -np.log(largest) / period


def square(aH, bH, aL, bL, D, f):
    return [(aH, bH, D / f), (aL, bL, (1 - D) / f)]


def formula_rate(aH, bH, aL, bL, r, D, f):
    sH, sL = bH + r, bL + r
    xH, xL = sH * D / f, sL * (1 - D) / f
    G = 2 / (1 / np.tanh(xH / 2) + 1 / np.tanh(xL / 2))
    slow = D * aH * r / sH + (1 - D) * aL * r / sL
    return slow - (r / sH - r / sL) * (aH / sH - aL / sL) * G * f


def plateaus(aH, bH, aL, bL, r, D):
    slow = D * aH * r / (bH + r) + (1 - D) * aL * r / (bL + r)
    fast = (D * aH + (1 - D) * aL) * r / (D * bH + (1 - D) * bL + r)
    return slow, fast


# ---------------- example: hole trap in the interlayer of a HfO2 stack -------
temperature = 398.0
t_il, t_hfo2, eps_il, eps_hfo2 = 0.8, 2.0, 3.9, 20.0
depth, field_H, field_L = 0.6, 8.0, 1.0
relaxation, level_zero_field = 1.6, 0.65
prefactor, attempt, barrier_M2 = 1e9, 1e13, 0.65
holes_H, holes_L = 1.0, 1e-3     # channel hole density / band density of states
D = 0.5


def level(field):
    """Energy of charged M minus neutral trap plus hole at the band edge."""
    return level_zero_field - EV_PER_MVCM_NM * depth * field


def nuclear_factor(released, quantum, kT):
    """Quantum over classical multiphonon line shape, one mode of energy quantum."""
    S = relaxation / quantum
    n = 1 / np.expm1(quantum / kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    exponent = -S * (2 * n + 1) + z + released / (2 * kT)
    line = np.exp(exponent) * ive(abs(released) / quantum, z) / quantum
    classical = np.exp(-(relaxation - released)**2 / (4 * relaxation * kT))
    return line * np.sqrt(4 * np.pi * relaxation * kT) / classical


def rates(field, holes, temp=temperature, quantum=None):
    kT, d = KB * temp, level(field)
    a = prefactor * holes * np.exp(-(relaxation + d)**2 / (4 * relaxation * kT))
    b = prefactor * np.exp(-(relaxation - d)**2 / (4 * relaxation * kT))
    if quantum is not None:
        a *= nuclear_factor(-d, quantum, kT)
        b *= nuclear_factor(d, quantum, kT)
    return a, b


def step_rate(temp=temperature):
    return attempt * np.exp(-barrier_M2 / (KB * temp))


kT = KB * temperature
aH, bH = rates(field_H, holes_H)
aL, bL = rates(field_L, holes_L)
r = step_rate()
sH, sL = bH + r, bL + r
slow, fast = plateaus(aH, bH, aL, bL, r, D)
constant_bias = exact_rate([(aH, bH, 1e-4)], r)

# ---------------- tests: direct two-state capture ----------------------------
c0, swing, span = 200.0, 1.5, 0.01
expected = np.exp(-c0 * i0(swing) * span)
for f in (100.0, 1e3, 1e4):
    def decay(t, S, f=f):
        return -c0 * np.exp(swing * np.sin(2 * np.pi * f * t)) * S
    sol = solve_ivp(decay, (0, span), [1.0], rtol=1e-9, atol=1e-12,
                    max_step=1 / (20 * f))
    assert abs(sol.y[0, -1] / expected - 1) < 1e-5

cH, eH, cL, eL = 400.0, 40.0, 0.0, 4000.0


def two_state(f, steps=4000):
    """Envelope decay rate and mean occupancy of the periodic state."""
    gens = [np.array([[-c, e], [c, -e]]) for c, e in ((cH, eH), (cL, eL))]
    times = (D / f, (1 - D) / f)
    cycle = expm(gens[1] * times[1]) @ expm(gens[0] * times[0])
    values, vectors = np.linalg.eig(cycle)
    envelope = -np.log(np.min(values.real)) * f
    p = vectors[:, np.argmax(values.real)].real
    p = p / p.sum()
    mean = 0.0
    for gen, duration in zip(gens, times):
        small = expm(gen * duration / steps)
        for _ in range(steps):
            new = small @ p
            mean += 0.5 * (p[1] + new[1]) * duration / steps * f
            p = new
    return envelope, mean


sum_average = D * (cH + eH) + (1 - D) * (cL + eL)
for f in (500.0, 5e3, 1e5):
    assert abs(two_state(f, 10)[0] / sum_average - 1) < 1e-6
occ_slow, occ_fast = two_state(1.0)[1], two_state(1e6)[1]
assert abs(occ_slow - D * cH / (cH + eH)) < 0.003
assert abs(occ_fast - D * cH / sum_average) < 0.001

# ---------------- tests: capture through M -----------------------------------
# Smooth waveform: k = <a q>, q from its integral definition.
a0, b0, r0, g = 1e-3, 100.0, 80.0, 1.5


def smooth_exact(period, n=1000):
    wave = np.sin(2 * np.pi * (np.arange(n) + 0.5) / n)
    return exact_rate([(a0 * np.exp(g * w), b0 * np.exp(-g * w), period / n)
                       for w in wave], r0)


period, n, copies = 0.015, 4000, 14
t = np.linspace(0, copies * period, copies * n + 1)
wave = np.sin(2 * np.pi * t / period)
s = b0 * np.exp(-g * wave) + r0
dt = t[1] - t[0]
integral_s = np.concatenate([[0], np.cumsum((s[1:] + s[:-1]) / 2 * dt)])
weight = np.exp(-integral_s)
tail = np.concatenate([np.cumsum(((weight[1:] + weight[:-1]) / 2 * dt)[::-1])[::-1],
                       [0]])
q = r0 * tail[:n] / weight[:n]
smooth_committor = np.mean(a0 * np.exp(g * wave[:n]) * q)
assert abs(smooth_exact(period) / smooth_committor - 1) < 1e-3
smooth_fast = a0 * i0(g) * r0 / (b0 * i0(g) + r0)
assert abs(smooth_exact(1e-4) / smooth_fast - 1) < 1e-3

# Square wave: formula against exact rate, over six decades.
freqs = np.logspace(2, 8, 25)
exact = np.array([exact_rate(square(aH, bH, aL, bL, D, f), r) for f in freqs])
model = np.array([formula_rate(aH, bH, aL, bL, r, D, f) for f in freqs])
worst = np.max(np.abs(model / exact - 1))
assert worst < 2 * aH / sH            # the dilute error is of order a/s
assert np.all(np.diff(exact) < 0)     # monotonic fall with frequency
assert abs(exact[0] / slow - 1) < 0.01
fast_exact = exact_rate(square(aH, bH, aL, bL, D, 1e9), r)
assert abs(fast_exact / fast - 1) < 2e-3


def dilute_error(scale, f=1e5):
    ex = exact_rate(square(scale * aH, bH, scale * aL, bL, D, f), r)
    return abs(formula_rate(scale * aH, bH, scale * aL, bL, r, D, f) / ex - 1)


assert dilute_error(0.01) < dilute_error(1.0) / 30

# Complete reset in the low phase, and its 1/f law.
for f in (1e4, 1e5, 1e6):
    x = sH * D / f
    reset = D * aH * r / sH * (1 + np.expm1(-x) / x)
    assert abs(exact_rate(square(aH, bH, 0, 1e12, D, f), r) / reset - 1) < 0.01
f = 2e7
reset_exact = exact_rate(square(aH, bH, 0, 1e13, D, f), r)
assert abs(reset_exact / (D * aH * r * D / f / 2) - 1) < 0.01


# Controls: change only the return rate in the low phase, or only r.
def fast_over_slow(bL_test, r_test):
    return (exact_rate(square(aH, bH, 0, bL_test, D, 1e8), r_test)
            / exact_rate(square(aH, bH, 0, bL_test, D, 100.0), r_test))


control_equal = fast_over_slow(bH, r)
control_lower = fast_over_slow(0.01 * bH, r)
control_quick = fast_over_slow(bL, 1e3 * bL)
assert abs(control_equal - 1) < 0.01
assert control_lower > 1.2
assert abs(control_quick - 1) < 0.01

# ---------------- numbers for the example ------------------------------------
half_f = brentq(lambda f: formula_rate(aH, bH, aL, bL, r, D, f) - slow / 2, 1e3, 1e7)
slope = np.min(np.gradient(np.log(model), np.log(freqs)))
stress = 0.01
direct_captured = 1 - np.exp(-D * constant_bias * stress)
table = []
for f in (1e3, 1e4, 1e5, 1e6, 1e7, 1e8):
    segs = square(aH, bH, aL, bL, D, f)
    left = np.linalg.matrix_power(cycle_matrix(segs, r), int(round(stress * f)))
    captured = 1 - left[:, 0].sum()
    k_f = formula_rate(aH, bH, aL, bL, r, D, f)
    assert abs(captured - (1 - np.exp(-k_f * stress))) < 0.005
    table.append((f, k_f, exact_rate(segs, r), captured))

# ---------------- sizes of neglected effects ---------------------------------


def ratio(*args):
    s_, f_ = plateaus(*args)
    return s_ / f_


def fermi_half(eta):
    val = quad(lambda e: np.sqrt(e) / (np.exp(e - eta) + 1), 0, 60)[0]
    return 2 / np.sqrt(np.pi) * val


eta = brentq(lambda y: fermi_half(y) - holes_H, -3, 3)
ratio_degenerate = ratio(aH, bH * holes_H / np.exp(eta), aL, bL, r, D)

hole_barrier, hole_mass = 4.5, 0.4


def tunnel_action(field):
    def kappa(x):
        height = (hole_barrier - EV_PER_MVCM_NM * field * x) * const.e
        return np.sqrt(2 * hole_mass * const.m_e * height) / const.hbar * 1e-9
    return 2 * quad(kappa, 0, depth)[0]


tunnel_change = np.exp(tunnel_action(field_H) - tunnel_action(field_L))
ratio_tunnel = ratio(aH, bH, aL * tunnel_change, bL * tunnel_change, r, D)

phonon = 0.05
assert abs(nuclear_factor(level(field_L), 0.002, kT) - 1) < 0.02
assert abs(nuclear_factor(-level(field_H), 0.002, kT) - 1) < 0.02
qaH, qbH = rates(field_H, holes_H, quantum=phonon)
qaL, qbL = rates(field_L, holes_L, quantum=phonon)
ratio_nuclear = ratio(qaH, qbH, qaL, qbL, r, D)
slow_nuclear = plateaus(qaH, qbH, qaL, qbL, r, D)[0]

edge, T1 = 50e-9, 1e-6
parts = (np.arange(40) + 0.5) / 40


def ramp(u):
    a, b = rates(field_L + u * (field_H - field_L),
                 holes_L + u * (holes_H - holes_L))
    return (a, b, edge / 40)


edged = ([(aH, bH, D * T1 - edge)] + [ramp(1 - u) for u in parts]
         + [(aL, bL, (1 - D) * T1 - edge)] + [ramp(u) for u in parts])
edge_change = exact_rate(edged, r) / exact_rate(square(aH, bH, aL, bL, D, 1e6), r) - 1

drop_2 = 0.6
return_rate = r * np.exp(-drop_2 / kT)
cool = 300.0
cool_args = (*rates(field_H, holes_H, cool), *rates(field_L, holes_L, cool),
             step_rate(cool), D)
rough_breakdown = 13.0

# ---------------- output -----------------------------------------------------
eot = t_il + t_hfo2 * eps_il / eps_hfo2
print(f"temperature {temperature:.0f} K, kT {kT:.4f} eV, duty D {D}")
print(f"SiO2 {t_il} nm (eps {eps_il}), HfO2 {t_hfo2} nm (eps {eps_hfo2}), EOT {eot:.2f} nm")
print(f"trap depth {depth} nm, SiO2 field high/low {field_H}/{field_L} MV/cm")
print(f"voltage over stack high/low {field_H*eot*0.1:.3f}/{field_L*eot*0.1:.3f} V")
print(f"relaxation energy {relaxation} eV, level at zero field {level_zero_field} eV")
print(f"level high/low {level(field_H):.3f}/{level(field_L):.3f} eV")
print(f"prefactor {prefactor:.0e} 1/s, attempt {attempt:.0e} 1/s, M-2 barrier {barrier_M2} eV")
print(f"hole density over band density, high/low {holes_H}/{holes_L}")
print(f"a high {aH:.1f} 1/s, a low {aL:.2e} 1/s")
print(f"b high {bH:.3e} 1/s, b low {bL:.3e} 1/s, r {r:.3e} 1/s")
print(f"s high {sH:.3e} 1/s, s low {sL:.3e} 1/s, mean s {D*sH+(1-D)*sL:.3e} 1/s")
print(f"q high {r/sH:.4f}, q low {r/sL:.5f}, q fast {r/(D*sH+(1-D)*sL):.5f}")
print(f"constant-bias capture rate {constant_bias:.1f} 1/s, time {1e3/constant_bias:.2f} ms")
print(f"slow plateau {slow:.2f} 1/s, time {1e3/slow:.2f} ms")
print(f"fast plateau {fast:.3f} 1/s, time {1e3/fast:.1f} ms")
print(f"suppression slow/fast {slow/fast:.1f}")
print(f"half-suppression frequency {half_f/1e3:.1f} kHz, s_H t_H there {sH*D/half_f:.2f}")
print(f"steepest slope d ln k / d ln f {slope:.2f}")
print("f (Hz), k formula (1/s), k exact (1/s), captured after 10 ms")
for f, k_f, k_e, captured in table:
    print(f"  {f:.0e}  {k_f:.3f}  {k_e:.3f}  {captured:.4f}")
print(f"direct trap, same constant-bias rate: captured {direct_captured:.4f} at all f")
print(f"two-state occupancy example: cH {cH:.0f}, eH {eH:.0f}, cL {cL:.0f}, eL {eL:.0f} 1/s")
print(f"  mean occupancy slow {occ_slow:.3f}, fast {occ_fast:.3f}")
print(f"  envelope rate at all f {sum_average:.0f} 1/s")
print("controls (a low = 0), k at 100 MHz over k at 100 Hz:")
print(f"  b low = b high: {control_equal:.3f}")
print(f"  b low = b high/100: {control_lower:.3f}")
print(f"  r = 1000 b low: {control_quick:.3f}")
print("neglected effects:")
print(f"  finite M population: largest error of k {100*worst:.2f} %")
print(f"  degeneracy: eta {eta:.3f}, suppression {ratio_degenerate:.1f}")
print(f"  hole tunnelling (barrier {hole_barrier} eV, mass {hole_mass} m_e):")
print(f"    low/high prefactor {tunnel_change:.3f}, suppression {ratio_tunnel:.1f}")
print(f"  nuclear tunnelling, phonon {phonon} eV: a high x {qaH/aH:.2f}, b high x {qbH/bH:.2f}")
print(f"    b low x {qbL/bL:.2f}, slow plateau {slow_nuclear:.0f} 1/s, suppression {ratio_nuclear:.1f}")
print(f"  {edge*1e9:.0f} ns gate edges at 1 MHz change k by {100*edge_change:.1f} %")
print(f"  return from 2 to M ({drop_2} eV below M) {return_rate:.2e} 1/s")
print(f"    over fast capture rate {return_rate/fast:.1e}")
print(f"  at {cool:.0f} K: slow plateau {plateaus(*cool_args)[0]:.3f} 1/s, suppression {ratio(*cool_args):.1f}")
print(f"  high field over rough breakdown field {rough_breakdown:.0f} MV/cm: {field_H/rough_breakdown:.2f}")
print("tests ok")
```

It prints:

```
temperature 398 K, kT 0.0343 eV, duty D 0.5
SiO2 0.8 nm (eps 3.9), HfO2 2.0 nm (eps 20.0), EOT 1.19 nm
trap depth 0.6 nm, SiO2 field high/low 8.0/1.0 MV/cm
voltage over stack high/low 0.952/0.119 V
relaxation energy 1.6 eV, level at zero field 0.65 eV
level high/low 0.170/0.590 eV
prefactor 1e+09 1/s, attempt 1e+13 1/s, M-2 barrier 0.65 eV
hole density over band density, high/low 1.0/0.001
a high 633.0 1/s, a low 3.24e-04 1/s
b high 8.996e+04 1/s, b low 9.587e+06 1/s, r 5.878e+04 1/s
s high 1.487e+05 1/s, s low 9.646e+06 1/s, mean s 4.897e+06 1/s
q high 0.3952, q low 0.00609, q fast 0.01200
constant-bias capture rate 249.5 1/s, time 4.01 ms
slow plateau 125.07 1/s, time 8.00 ms
fast plateau 3.799 1/s, time 263.3 ms
suppression slow/fast 32.9
half-suppression frequency 47.9 kHz, s_H t_H there 1.55
steepest slope d ln k / d ln f -0.80
f (Hz), k formula (1/s), k exact (1/s), captured after 10 ms
  1e+03  123.410  123.096  0.7080
  1e+04  108.518  108.268  0.6613
  1e+05  38.197  38.165  0.3173
  1e+06  6.465  6.464  0.0626
  1e+07  3.835  3.834  0.0376
  1e+08  3.799  3.799  0.0373
direct trap, same constant-bias rate: captured 0.7128 at all f
two-state occupancy example: cH 400, eH 40, cL 0, eL 4000 1/s
  mean occupancy slow 0.453, fast 0.090
  envelope rate at all f 2220 1/s
controls (a low = 0), k at 100 MHz over k at 100 Hz:
  b low = b high: 1.001
  b low = b high/100: 1.426
  r = 1000 b low: 1.000
neglected effects:
  finite M population: largest error of k 0.26 %
  degeneracy: eta 0.349, suppression 40.0
  hole tunnelling (barrier 4.5 eV, mass 0.4 m_e):
    low/high prefactor 0.822, suppression 27.2
  nuclear tunnelling, phonon 0.05 eV: a high x 1.69, b high x 1.69
    b low x 1.47, slow plateau 149 1/s, suppression 34.0
  50 ns gate edges at 1 MHz change k by -3.8 %
  return from 2 to M (0.6 eV below M) 1.48e-03 1/s
    over fast capture rate 3.9e-04
  at 300 K: slow plateau 0.082 1/s, suppression 238.7
  high field over rough breakdown field 13 MV/cm: 0.62
tests ok
```
